# The Scharifker–Hills Transient for Progressive Nucleation under Diffusion Control: a numerical check

```python
"""Scharifker-Hills transient for progressive 3D nucleation under diffusion control.

Result under test:
  j(t) = z F c sqrt(D/(pi t)) * [1 - exp(-pi kp D a t^2 / 2)],
  kp = (4/3) sqrt(8 pi c V),   j_m^2 t_m = 0.2598 D (z F c)^2.
Symbols: j current density, z electrons per ion, F Faraday constant, c bulk
concentration, D diffusivity, V deposit volume per mole of ions, a nucleation
rate per area and time, A rate per site, (t_m, j_m) the current peak.
Units: cm, s, mol, A, V.  The closure uses one planar diffusion layer of
thickness sqrt(pi D t) and Poisson overlap of equivalent discs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

F = const.value("Faraday constant")
RT = const.R * 298.15
NODES, WEIGHTS = np.polynomial.legendre.leggauss(200)


class Bath:
    def __init__(self, D, c, V, z):
        self.D, self.c, self.V, self.z = D, c, V, z
        self.k = np.sqrt(8 * np.pi * c * V)
        self.kp = 4 * self.k / 3
        self.scale = D * (z * F * c) ** 2

    def radius(self, age):
        return np.sqrt(2 * self.D * self.c * self.V * age)

    def nucleus_current(self, age):
        return 2 * np.pi * self.z * F * self.D * self.c * self.radius(age)

    def planar(self, t):
        return self.z * F * self.c * np.sqrt(self.D / (np.pi * t))

    def isolated_sum(self, t, a, A=0.0):
        """Sum of currents of non-interacting nuclei; age = w^2."""
        w = 0.5 * np.sqrt(t) * (NODES + 1)
        dw = 0.5 * np.sqrt(t) * WEIGHTS
        births = a * np.exp(-A * (t - w**2))
        return np.sum(births * self.nucleus_current(w**2) * 2 * w * dw)

    def current(self, t, a, A=0.0):
        jp = self.planar(t)
        return -jp * np.expm1(-self.isolated_sum(t, a, A) / jp)

    def formula(self, t, a):
        x = np.pi * self.kp * self.D * a * t**2 / 2
        return -self.planar(t) * np.expm1(-x)


def find_peak(func, t_low, t_high):
    res = minimize_scalar(lambda y: -func(np.exp(y)), method="bounded",
                          bounds=(np.log(t_low), np.log(t_high)),
                          options={"xatol": 1e-10})
    return np.exp(res.x), -res.fun


# ---------- planar diffusion: spectral solution of a discretised half-space
h, length = 0.02, 8.0
grid = np.arange(h, length - h / 2, h)
lap = (np.diag(np.full(grid.size, 2.0)) - np.diag(np.ones(grid.size - 1), 1)
       - np.diag(np.ones(grid.size - 1), -1)) / h**2
lam, modes = np.linalg.eigh(lap)
profile = modes @ (np.exp(-lam) * (modes.T @ (1 - grid / length))) + grid / length
planar_flux = (4 * profile[0] - profile[1]) / (2 * h)
assert abs(planar_flux * np.sqrt(np.pi) - 1) < 1e-3


# ---------- isolated nucleus: moving-boundary similarity solution
def exact_radius_ratio(cV):
    """Radius with full transient diffusion divided by quasi-steady radius."""
    def balance(s):
        J = quad(lambda p: np.exp(-s**2 / (4 * p**2)) if p > 0 else 0.0,
                 0, 1, points=[s, min(10 * s, 0.9)], limit=200)[0]
        return s**2 / 2 - cV * np.exp(-s**2 / 4) / J
    s_qs = np.sqrt(2 * cV)
    return brentq(balance, 0.5 * s_qs, 2 * s_qs, xtol=1e-14) / s_qs


assert abs(exact_radius_ratio(1e-7) - 1) < 1e-3

# ---------- example: Hg droplets from Hg2(2+), rough typical values
D, c, molar_volume_hg, z, rate = 1e-5, 1e-5, 15.0, 2, 1e7
bath = Bath(D, c, 2 * molar_volume_hg, z)

# current from the growth of deposited volume against the current formula
volume = lambda t: 2 * np.pi * bath.radius(t) ** 3 / 3
I_volume = z * F / bath.V * (volume(0.1001) - volume(0.0999)) / 0.0002
assert abs(I_volume / bath.nucleus_current(0.1) - 1) < 1e-5

# ---------- transient and peak from summed nuclei against closed forms
x_peak = float(np.real(-0.25 - lambertw(-np.exp(-0.25) / 4, -1)))
constant = (4 * x_peak / (1 + 4 * x_peak)) ** 2 / np.pi
other = Bath(3e-6, 4e-5, 7.0, 1)
for b, a in ((bath, rate), (other, 2e5)):
    for t in (0.02, 0.2, 1.0, 5.0):
        assert abs(b.current(t, a) / b.formula(t, a) - 1) < 1e-8
    tp, jp = find_peak(lambda t: b.current(t, a), 1e-2, 50)
    assert abs(jp**2 * tp / b.scale / constant - 1) < 1e-5
    assert abs(tp / np.sqrt(2 * x_peak / (np.pi * b.kp * b.D * a)) - 1) < 1e-5
assert round(constant, 4) == 0.2598

t_m, j_m = find_peak(lambda t: bath.current(t, rate), 1e-2, 50)
product = j_m**2 * t_m
prefactor = 1 / (1 - np.exp(-x_peak)) ** 2
ratios = (0.25, 0.5, 1.0, 2.0, 4.0)
for q in ratios:
    reduced = prefactor / q * (1 - np.exp(-x_peak * q**2)) ** 2
    assert abs((bath.current(q * t_m, rate) / j_m) ** 2 / reduced - 1) < 1e-5
early = bath.current(0.01 * t_m, rate) / bath.isolated_sum(0.01 * t_m, rate)
late = bath.current(4 * t_m, rate) / bath.planar(4 * t_m)
assert abs(early - 1) < 1e-3 and abs(late - 1) < 1e-6

# number of nuclei that find free surface, Poisson estimate
free = lambda t: 1 - bath.current(t, rate) / bath.planar(t) if t > 0 else 1.0
n_sat = rate * quad(free, 0, 6 * t_m, limit=200)[0]
assert abs(n_sat / np.sqrt(rate / (2 * bath.kp * D)) - 1) < 1e-6

# ---------- finite number of sites, and the instantaneous limit
x_inst = brentq(lambda x: np.exp(x) - 1 - 2 * x, 0.5, 3)
inst_constant = (1 - np.exp(-x_inst)) ** 2 / np.pi
A_fast, N_fast = 2000.0, 3.6e6
tf, jf = find_peak(lambda t: bath.current(t, A_fast * N_fast, A_fast), 0.02, 2)
fast_constant = jf**2 * tf / bath.scale
assert abs(fast_constant / inst_constant - 1) < 0.02  # remainder of order 1/(A t)
sites = 1e8
A_site = rate / sites
ts, js = find_peak(lambda t: bath.current(t, rate, A_site), 1e-2, 50)
site_constant = js**2 * ts / bath.scale


# ---------- other closure: discs sized by nucleus age, short-time sum kept
def age_closure(t):
    cover = quad(lambda u: rate * np.pi * bath.k * D * (t - u), 0, t)[0]
    return -bath.isolated_sum(t, rate) / cover * np.expm1(-cover)


ta, ja = find_peak(age_closure, 1e-2, 50)
age_constant = ja**2 * ta / bath.scale
age_late = age_closure(5 * t_m) / bath.planar(5 * t_m)
assert abs(age_constant / constant - 16 / 9) < 1e-4
assert abs(age_late - 4 / 3) < 1e-6


# ---------- ohmic loss lowers the nucleation rate while current flows
def ohmic_constant(resistance, slope_number):
    e = np.linspace(0, 2.5 * t_m, 501)
    age = np.maximum(e[:, None] - e[None, :], 0) ** 1.5
    W = 2 / 3 * (age[:, :-1] - age[:, 1:])
    j = np.zeros(e.size)
    for _ in range(80):
        mid = 0.5 * (j[1:] + j[:-1])
        a = rate * np.exp(-slope_number * F * resistance * mid / RT)
        total = bath.nucleus_current(1.0) * (W @ a)
        new = np.zeros(e.size)
        jp = bath.planar(e[1:])
        new[1:] = -jp * np.expm1(-total[1:] / jp)
        change = np.max(np.abs(new - j))
        j = new
    assert change < 1e-10
    i = int(np.argmax(j))
    tp, jpk = find_peak(CubicSpline(e, j), e[i - 2], e[i + 2])
    return jpk**2 * tp / bath.scale


assert abs(ohmic_constant(0.0, 3) / constant - 1) < 1e-4
resistance, slope_number = 1.0, 3
ohm_constant = ohmic_constant(resistance, slope_number)

# ---------- Monte Carlo of growing discs; scaled time tau has theta_ex = tau^2
rng = np.random.default_rng(7)
per_time, tau_end, samples, runs = 2000, 2.6, 3000, 10
disc = 1.5 / per_time
taus = np.linspace(0.05, 2.5, 99)
cover_all, cover_excl, accepted = np.zeros(99), np.zeros(99), 0
for _ in range(runs):
    n = rng.poisson(per_time * tau_end)
    birth = np.sort(rng.uniform(0, tau_end, n))
    px, py = rng.random(n + samples), rng.random(n + samples)
    first_all = np.full(n + samples, np.inf)
    first_excl = np.full(n + samples, np.inf)
    for i in range(n):
        dx, dy = np.abs(px - px[i]), np.abs(py - py[i])
        dx, dy = np.minimum(dx, 1 - dx), np.minimum(dy, 1 - dy)
        area = np.pi * (dx * dx + dy * dy) / disc
        reach = 0.5 * (birth[i] + np.sqrt(birth[i] ** 2 + 4 * area * area))
        np.minimum(first_all, reach, out=first_all)
        if first_excl[i] > birth[i]:
            accepted += 1
            np.minimum(first_excl, reach, out=first_excl)
    for store, first in ((cover_all, first_all), (cover_excl, first_excl)):
        store += np.searchsorted(np.sort(first[n:]), taus, "right") / samples / runs
poisson = 1 - np.exp(-taus**2)
mc_error = np.max(np.abs(cover_all - poisson))
assert mc_error < 0.02  # several standard errors of the sampled coverage


def sampled_constant(cover):
    use = taus > 1.0
    fit = np.polynomial.Polynomial.fit(taus[use], cover[use] / np.sqrt(taus[use]), 4)
    fine = np.linspace(1.05, 2.45, 2801)
    i = int(np.argmax(fit(fine)))
    return fit(fine[i]) ** 2 * fine[i] / np.pi


mc_all, mc_excl = sampled_constant(cover_all), sampled_constant(cover_excl)
assert abs(mc_all / constant - 1) < 0.05  # sampling noise in the peak position
deficit = np.max(cover_all - cover_excl)

# ---------- sizes of further neglected effects
growth_shift = exact_radius_ratio(c * bath.V) - 1
overpotential, capacitance, k_forward = 0.2, 20e-6, 10.0
support, convection_layer = 1e-3, 0.02
layer = np.sqrt(np.pi * D * t_m)

print(f"Planar flux, numerical/formula: {planar_flux*np.sqrt(np.pi):.5f}")
print(f"Peak root x: {x_peak:.4f}")
print(f"Coverage at peak 1-exp(-x): {1-np.exp(-x_peak):.4f}")
print(f"Progressive constant: {constant:.4f}")
print(f"Instantaneous root and constant: {x_inst:.4f}, {inst_constant:.4f}")
print(f"Reduced-curve prefactor: {prefactor:.4f}")
print("EXAMPLE: Hg from Hg2(2+), rough inputs")
print(f"D = {D:.1e} cm2/s; c = {c*1e6:.0f} mM; z = {z}")
print(f"V per mole of ions = {bath.V:.0f} cm3/mol; cV = {c*bath.V:.1e}")
print(f"Nucleation rate a = {rate:.1e} cm^-2 s^-1")
print(f"k = {bath.k:.4f}; k' = {bath.kp:.4f}")
print(f"Peak time t_m = {t_m:.4f} s")
print(f"Peak current density j_m = {j_m*1e3:.3f} mA/cm2")
print(f"j_m^2 t_m = {product*1e6:.3f} mA2 s/cm4")
print(f"D(zFc)^2 = {bath.scale*1e6:.3f} mA2 s/cm4")
print(f"Ratio from summed nuclei = {product/bath.scale:.4f}")
print(f"Oldest droplet radius at t_m if isolated = {bath.radius(t_m)*1e4:.3f} um")
print(f"Diffusion layer at t_m = {layer*1e4:.1f} um")
print(f"Saturation nucleus density (Poisson) = {n_sat:.3e} cm^-2")
print(f"Mean spacing n^(-1/2) = {1e4/np.sqrt(n_sat):.2f} um")
for q in ratios:
    print(f"t/t_m = {q:.2f}: t = {q*t_m:.4f} s, j = {bath.current(q*t_m, rate)*1e3:.3f} mA/cm2")
print(f"j/isolated sum at 0.01 t_m = {early:.6f}")
print(f"j/planar current at 4 t_m = {late:.6f}")
print("NEGLECTED EFFECTS AND CLOSURE")
print(f"Transient growth: radius shift = {growth_shift*100:+.2f} %")
print(f"Sites {sites:.0e} cm^-2: A = {A_site:.2f} 1/s, A t_m = {A_site*t_m:.4f}")
print(f"  constant with site exhaustion = {site_constant:.4f}")
print(f"Fast-nucleation check, A t_m = {A_fast*tf:.0f}: constant = {fast_constant:.4f}")
print(f"Resistance {resistance:.1f} ohm cm2: drop at loss-free peak current = {resistance*j_m*1e3:.2f} mV")
print(f"  d ln a/d(overpotential) = {slope_number} F/RT = {slope_number*F/RT:.1f} 1/V")
print(f"  constant with ohmic loss = {ohm_constant:.4f}")
print(f"Charging time at {capacitance*1e6:.0f} uF/cm2 = {resistance*capacitance*1e6:.0f} us")
print(f"Nernst equilibrium surface/bulk conc. (zero current) at {overpotential*1e3:.0f} mV, 298.15 K = {np.exp(-z*F*overpotential/RT):.1e}")
print(f"Kinetic length D/kf at kf = {k_forward:.0f} cm/s: {D/k_forward*1e7:.0f} nm")
print(f"Migration scale z c/c_support at {support*1e3:.0f} M = {z*c/support*100:.1f} %")
print(f"Layer / {convection_layer*1e4:.0f} um convection layer = {layer/convection_layer:.3f}")
print(f"Monte Carlo: {runs} runs, {per_time} births per unit tau")
print(f"  largest coverage error of Poisson law = {mc_error:.4f}")
print(f"  constant, births everywhere = {mc_all:.3f}")
print(f"  constant, births only on free area = {mc_excl:.3f}")
print(f"  largest coverage deficit, free-area births = {deficit:.3f}")
print(f"  accepted births / Poisson estimate = {accepted/runs/(per_time*np.sqrt(np.pi)/2):.3f}")
print(f"Age-based closure: constant = {age_constant:.4f}")
print(f"  its late current / planar current = {age_late:.4f}")
print("verified")
```

It prints:

```
Planar flux, numerical/formula: 1.00007
Peak root x: 2.3367
Coverage at peak 1-exp(-x): 0.9034
Progressive constant: 0.2598
Instantaneous root and constant: 1.2564, 0.1629
Reduced-curve prefactor: 1.2254
EXAMPLE: Hg from Hg2(2+), rough inputs
D = 1.0e-05 cm2/s; c = 10 mM; z = 2
V per mole of ions = 30 cm3/mol; cV = 3.0e-04
Nucleation rate a = 1.0e+07 cm^-2 s^-1
k = 0.0868; k' = 0.1158
Peak time t_m = 0.3584 s
Peak current density j_m = 5.195 mA/cm2
j_m^2 t_m = 9.673 mA2 s/cm4
D(zFc)^2 = 37.238 mA2 s/cm4
Ratio from summed nuclei = 0.2598
Oldest droplet radius at t_m if isolated = 0.464 um
Diffusion layer at t_m = 33.6 um
Saturation nucleus density (Poisson) = 2.078e+06 cm^-2
Mean spacing n^(-1/2) = 6.94 um
t/t_m = 0.25: t = 0.0896 s, j = 1.563 mA/cm2
t/t_m = 0.50: t = 0.1792 s, j = 3.598 mA/cm2
t/t_m = 1.00: t = 0.3584 s, j = 5.195 mA/cm2
t/t_m = 2.00: t = 0.7169 s, j = 4.066 mA/cm2
t/t_m = 4.00: t = 1.4338 s, j = 2.875 mA/cm2
j/isolated sum at 0.01 t_m = 0.999883
j/planar current at 4 t_m = 1.000000
NEGLECTED EFFECTS AND CLOSURE
Transient growth: radius shift = +1.10 %
Sites 1e+08 cm^-2: A = 0.10 1/s, A t_m = 0.0358
  constant with site exhaustion = 0.2592
Fast-nucleation check, A t_m = 257: constant = 0.1633
Resistance 1.0 ohm cm2: drop at loss-free peak current = 5.19 mV
  d ln a/d(overpotential) = 3 F/RT = 116.8 1/V
  constant with ohmic loss = 0.2503
Charging time at 20 uF/cm2 = 20 us
Nernst equilibrium surface/bulk conc. (zero current) at 200 mV, 298.15 K = 1.7e-07
Kinetic length D/kf at kf = 10 cm/s: 10 nm
Migration scale z c/c_support at 1 M = 2.0 %
Layer / 200 um convection layer = 0.168
Monte Carlo: 10 runs, 2000 births per unit tau
  largest coverage error of Poisson law = 0.0050
  constant, births everywhere = 0.261
  constant, births only on free area = 0.253
  largest coverage deficit, free-area births = 0.025
  accepted births / Poisson estimate = 1.039
Age-based closure: constant = 0.4618
  its late current / planar current = 1.3333
verified
```
